# Surface Pourbaix Diagrams from the Lower Envelope of Free Energies: a numerical check

```python
# RESULT UNDER TEST
# Surface states i with free energy per surface metal atom (eV)
#   G_i(U, pH) = a_i - n_i*U - m_i*kappa*pH,   kappa = kT ln(10)
# have convex stability polygons. Cutting the window by G_i <= G_j
# yields every phase boundary and junction without a grid.
# U: electrode potential in V against SHE; n, m: electrons and protons
# released per surface atom; a: free energy at U = 0, pH = 0 and the
# actual chloride activity. Energies are round model values in the
# rough regime of Pt(111) in dilute chloride, not measured data.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve, linprog
from scipy.spatial import ConvexHull

KB = const.k / const.e
TEMP = 298.15
ACTIVITY = 1e-3
PH_MAX, U_MIN, U_MAX = 14.0, -0.8, 1.3

# name, coverages of H, OH, O, Cl, standard free energy per atom (eV)
STATES = [
    ("clean", 0, 0, 0, 0, 0.0),
    ("H 1/3", 1/3, 0, 0, 0, -0.30/3),
    ("H 1", 1, 0, 0, 0, -0.20),
    ("OH 1/3", 0, 1/3, 0, 0, 0.70/3),
    ("OH 2/3", 0, 2/3, 0, 0, 0.95*2/3),
    ("O 1/4", 0, 0, 1/4, 0, 1.50/4),
    ("O 1/2", 0, 0, 1/2, 0, 1.75/2),
    ("Cl 1/4", 0, 0, 0, 1/4, 0.10/4),
    ("Cl 1/3", 0, 0, 0, 1/3, 0.20/3),
    ("O+Cl", 0, 0, 1/4, 1/4, 0.53),
]
NAMES = [s[0] for s in STATES]
COV = np.array([s[1:5] for s in STATES], float)
G_STD = np.array([s[5] for s in STATES], float)
NUM_O = COV[:, 1] + COV[:, 2]
NUM_H = COV[:, 0] + COV[:, 1]
NUM_CL = COV[:, 3]
PROTONS = 2*NUM_O - NUM_H
ELECTRONS = PROTONS + NUM_CL


def build(activity=ACTIVITY, temp=TEMP, mixed=None):
    g = G_STD.copy()
    if mixed is not None:
        g[NAMES.index("O+Cl")] = mixed
    return dict(n=ELECTRONS, m=PROTONS, kappa=KB*temp*np.log(10),
                a=g - NUM_CL*KB*temp*np.log(activity))


def free_energy(P, ph, u):
    a = P["a"].reshape((-1,) + (1,)*np.ndim(u))
    return (a - np.multiply.outer(P["n"], u)
            - P["kappa"]*np.multiply.outer(P["m"], ph))


def clip(verts, labels, values, new_label):
    """Keep the part of a convex polygon where a linear function <= 0."""
    out, out_labels = [], []
    for k in range(len(verts)):
        q = (k + 1) % len(verts)
        fp, fq = values[k], values[q]
        if fp <= 0:
            out.append(verts[k])
            out_labels.append(labels[k])
        if (fp <= 0 < fq) or (fq < 0 < fp):
            out.append(verts[k] + (verts[q] - verts[k])*fp/(fp - fq))
            out_labels.append(new_label if fp <= 0 else labels[k])
    return out, out_labels


def stability_cell(P, i):
    verts = [np.array(v, float) for v in
             ((0, U_MIN), (PH_MAX, U_MIN), (PH_MAX, U_MAX), (0, U_MAX))]
    labels = [-1]*4                      # -1 marks the window border
    for j in range(len(P["n"])):
        if j == i:
            continue
        diff = []
        for v in verts:
            g = free_energy(P, v[0], v[1])
            diff.append(g[i] - g[j])
        verts, labels = clip(verts, labels, diff, j)
        if not verts:
            return [], []
    keep = [k for k in range(len(verts)) if np.linalg.norm(
        verts[(k + 1) % len(verts)] - verts[k]) > 1e-9]
    if len(keep) < 3:
        return [], []
    return [verts[k] for k in keep], [labels[k] for k in keep]


def diagram(P):
    """Return cells, boundaries {(i,j): ends}, junctions, crossings."""
    cells, edges, reverse, joints = {}, {}, set(), []
    crossings = 0
    for i in range(len(P["n"])):
        verts, labels = stability_cell(P, i)
        if not verts:
            continue
        cells[i] = np.array(verts)
        for k, j in enumerate(labels):
            before = labels[k - 1]
            if j > i:
                edges[(i, j)] = (verts[k], verts[(k + 1) % len(verts)])
            elif j >= 0:
                reverse.add((j, i))
            if (j < 0) != (before < 0):
                crossings += 1
            if j >= 0 and before >= 0:
                for joint in joints:
                    if np.linalg.norm(joint[0] - verts[k]) < 1e-7:
                        joint[1].update((i, j, before))
                        break
                else:
                    joints.append((verts[k], {i, j, before}))
    assert set(edges) == reverse         # both neighbours see each edge
    return cells, edges, joints, crossings // 2


def area(v):
    x, y = v[:, 0], v[:, 1]
    return 0.5*abs(np.dot(x, np.roll(y, -1)) - np.dot(y, np.roll(x, -1)))


def junction_matrix(P, ids):
    i, j, k = ids
    return np.array([[(P["m"][s] - P["m"][i])*P["kappa"],
                      P["n"][s] - P["n"][i]] for s in (j, k)])


def junction_point(P, ids):
    i, j, k = ids
    rhs = [P["a"][j] - P["a"][i], P["a"][k] - P["a"][i]]
    return np.linalg.solve(junction_matrix(P, ids), rhs)


P = build()
KAPPA, KT = P["kappa"], KB*TEMP
cells, edges, joints, crossings = diagram(P)
joints.sort(key=lambda item: item[0][0])
window_area = PH_MAX*(U_MAX - U_MIN)

# Stoichiometry from element and charge balance. Unknowns: water and
# chloride consumed, protons and electrons released.
balance = np.array([[1, 0, 0, 0], [2, 0, -1, 0],
                    [0, 1, 0, 0], [0, -1, -1, 1]], float)
for i in range(len(NAMES)):
    x = np.linalg.solve(balance, [NUM_O[i], NUM_H[i], NUM_CL[i], 0])
    assert np.allclose(x[2:], [PROTONS[i], ELECTRONS[i]], atol=1e-12)

# Free energy from explicit reservoirs with arbitrary reference energies.
rng = np.random.default_rng(4)
g_h2, g_water, g_chloride = rng.normal(size=3)


def reservoir_energy(ph, u, activity):
    mu_electron = -u
    mu_h = 0.5*g_h2 + KT*np.log(10.0**(-ph)) + mu_electron
    mu_o = g_water - 2*mu_h
    mu_cl = g_chloride + KT*np.log(activity) - mu_electron
    return -NUM_O*mu_o - NUM_H*mu_h - NUM_CL*mu_cl


for _ in range(10):
    ph, u = rng.uniform(0, 14), rng.uniform(-1, 1)
    direct = (G_STD + reservoir_energy(ph, u, ACTIVITY)
              - reservoir_energy(0, 0, 1))
    assert np.allclose(direct, free_energy(P, ph, u), atol=1e-12)

# The cells tile the window; edge and junction counts are consistent.
assert abs(sum(area(v) for v in cells.values()) - window_area) < 1e-8
assert all(len(ids) == 3 for _, ids in joints)
assert 3*len(joints) + crossings == 2*len(edges)
assert len(cells) == 1 + len(edges) - len(joints)

# Every boundary is a coexistence line on the envelope, with its slope.
for (i, j), (p, q) in edges.items():
    for v in (p, q, 0.5*(p + q)):
        g = free_energy(P, v[0], v[1])
        assert max(g[i], g[j]) - g.min() < 1e-10
    step = q - p
    assert abs((P["n"][j] - P["n"][i])*step[1]
               + (P["m"][j] - P["m"][i])*KAPPA*step[0]) < 1e-10


def inside(v):
    return 0 < v[0] < PH_MAX and U_MIN < v[1] < U_MAX


def same_junctions(found):
    assert set(found) == {frozenset(ids) for _, ids in joints}
    for v, ids in joints:
        assert np.allclose(found[frozenset(ids)], v, atol=1e-8)


# Junctions from the slopes of the lower convex hull of (n, m, a).
hull = ConvexHull(np.c_[P["n"], P["m"], P["a"]])
from_hull = {}
for simplex, eq in zip(hull.simplices, hull.equations):
    if eq[2] < -1e-9:
        v = np.array([-eq[1]/eq[2]/KAPPA, -eq[0]/eq[2]])
        if inside(v):
            from_hull[frozenset(int(s) for s in simplex)] = v
same_junctions(from_hull)

# Junctions from enumeration of all triples of phases.
from_triples = {}
for ids in itertools.combinations(range(len(NAMES)), 3):
    if abs(np.linalg.det(junction_matrix(P, ids))) > 1e-10:
        v = junction_point(P, ids)
        g = free_energy(P, v[0], v[1])
        if inside(v) and g[ids[0]] - g.min() < 1e-10:
            from_triples[frozenset(ids)] = v
same_junctions(from_triples)

# A grid, used only as a test of areas and of monotonic composition.
n_ph, n_u = 560, 630
ph_grid, u_grid = np.meshgrid((np.arange(n_ph) + 0.5)*PH_MAX/n_ph,
                              U_MIN + (np.arange(n_u) + 0.5)
                              * (U_MAX - U_MIN)/n_u, indexing="ij")
winner = np.argmin(free_energy(P, ph_grid, u_grid), axis=0)
for i in range(len(NAMES)):
    exact = area(cells[i])/window_area if i in cells else 0.0
    assert abs(np.mean(winner == i) - exact) < 1.5e-3  # half a grid step
assert np.diff(P["n"][winner], axis=1).min() > -1e-12
assert np.diff(P["m"][winner], axis=0).min() > -1e-12

# Without chloride all boundaries are parallel and no junction exists.
neutral = NUM_CL == 0
P_neutral = dict(n=P["n"][neutral], m=P["m"][neutral],
                 a=P["a"][neutral], kappa=KAPPA)
_, neutral_edges, neutral_joints, _ = diagram(P_neutral)
assert len(neutral_joints) == 0 and len(neutral_edges) > 0
for p, q in neutral_edges.values():
    assert abs((q - p)[1]/(q - p)[0] + KAPPA) < 1e-9

# A special mixed-layer energy makes four phases meet at one point.
P_four = build(mixed=0.50)
four = [item for item in diagram(P_four)[2] if len(item[1]) == 4]
assert len(four) == 1
g = free_energy(P_four, *four[0][0])
assert np.ptp(g[list(four[0][1])]) < 1e-9

# Energy by which the hidden phase must fall before it appears.
hidden = [i for i in range(len(NAMES)) if i not in cells]
assert len(hidden) == 1
h = hidden[0]
others = [j for j in range(len(NAMES)) if j != h]
lp = linprog([0, 0, 1],
             A_ub=[[-(P["m"][h] - P["m"][j])*KAPPA,
                    -(P["n"][h] - P["n"][j]), -1] for j in others],
             b_ub=[P["a"][j] - P["a"][h] for j in others],
             bounds=[(0, PH_MAX), (U_MIN, U_MAX), (None, None)])
assert lp.success
gap = lp.x[2]
for change, visible in ((gap - 1e-4, False), (gap + 1e-4, True)):
    trial = dict(P, a=P["a"].copy())
    trial["a"][h] -= change
    assert bool(stability_cell(trial, h)[0]) == visible

# Tenfold chloride moves the clean/Cl boundary by -kappa.
CLEAN, OH, CL = (NAMES.index(s) for s in ("clean", "OH 1/3", "Cl 1/4"))
u_low = edges[(CLEAN, CL)][0][1]
u_high = diagram(build(activity=10*ACTIVITY))[1][(CLEAN, CL)][0][1]
assert abs(u_high - u_low + KAPPA) < 1e-9

# Comparing cells of unequal area gives a false OH/O boundary.
O4 = NAMES.index("O 1/4")
p = edges[(OH, O4)][0]
u_rhe_true = p[1] + KAPPA*p[0]
u_rhe_false = ((4*P["a"][O4] - 3*P["a"][OH])
               / (4*P["n"][O4] - 3*P["n"][OH]))
assert abs(u_rhe_true - u_rhe_false) > 0.01

# Sizes of neglected effects: shifts (pH, U) of the point where the
# three free energies of each junction are equal. A shifted point may
# leave the window or the lower envelope; this is not tested.
triples = [tuple(sorted(ids)) for _, ids in joints]
points = [v for v, _ in joints]
featured = triples.index(tuple(sorted((CLEAN, OH, CL))))


def shifts_with(extra):
    result = []
    for ids, start in zip(triples, points):
        def equations(x):
            g = free_energy(P, x[0], x[1]) + extra(x[1])
            return [g[ids[1]] - g[ids[0]], g[ids[2]] - g[ids[0]]]
        x, _, status, _ = fsolve(equations, start, full_output=True)
        assert status == 1 and np.max(np.abs(equations(x))) < 1e-8
        result.append(np.abs(x - start))
    return np.array(result)


CAP = 20.0                               # uF/cm2
SPACING = 0.277                          # nm, rough Pt-Pt distance
atom_area = np.sqrt(3)/2*SPACING**2      # nm2
cap_atom = CAP*1e-2*atom_area*1e-18/const.e
PZC, PZC_SLOPE = 0.3, 1.0                # V, V per monolayer
charging = []
for sign in (1, -1):
    pzc = PZC + sign*PZC_SLOPE*(COV[:, 2] + COV[:, 3])
    charging.append(shifts_with(
        lambda u, pzc=pzc: -0.5*cap_atom*(u - pzc)**2))
charging = np.maximum(*charging)

fractions = np.c_[COV, 1 - COV.sum(axis=1)]
safe = np.where(fractions > 1e-12, fractions, 1.0)
mixing = KT*np.sum(safe*np.log(safe), axis=1)
disorder = shifts_with(lambda u: mixing)

ERROR = 0.1                              # eV per adsorbate
energy_error = []
for ids in triples:
    worst = np.zeros(2)
    for signs in itertools.product((-1, 1), repeat=3):
        d = ERROR*np.array(signs)*COV[list(ids)].sum(axis=1)
        shift = np.linalg.solve(junction_matrix(P, ids), d[1:] - d[0])
        worst = np.maximum(worst, np.abs(shift))
    energy_error.append(worst)
energy_error = np.array(energy_error)

T_HOT = 353.15
P_hot = build(temp=T_HOT)
heating = np.array([np.abs(junction_point(P_hot, ids) - v)
                    for ids, v in zip(triples, points)])


def coverage(u):                         # independent sites, one electron
    weight = np.exp(u/KT)
    return weight/(1 + weight)


width = (brentq(lambda u: coverage(u) - 0.9, -1, 1)
         - brentq(lambda u: coverage(u) - 0.1, -1, 1))
assert abs(width - 2*KT*np.log(9)) < 1e-9
U_DISS_STD, ION_ACTIVITY = 1.2, 1e-6     # rough Pt/Pt2+ value, V
u_diss = U_DISS_STD + KT*np.log(ION_ACTIVITY)/2

print(f"T = {TEMP} K, kT = {KT:.5f} eV, kappa = {KAPPA:.5f} eV")
print(f"Cl- activity {ACTIVITY:g}; pH 0 to {PH_MAX:g}; "
      f"U {U_MIN} to {U_MAX} V SHE")
print("Phase: n, m, standard a, a (eV/atom), share of window (%)")
for i, name in enumerate(NAMES):
    share = 100*area(cells[i])/window_area if i in cells else 0.0
    print(f" {name:7s}{P['n'][i]:8.4f}{P['m'][i]:8.4f}"
          f"{G_STD[i]:9.4f}{P['a'][i]:9.4f}{share:7.2f}")
print("Boundary: (pH, U/V SHE) to (pH, U/V SHE), slope mV/pH")
for (i, j), ends in sorted(edges.items()):
    p, q = sorted(ends, key=lambda v: (v[0], v[1]))
    dn = P["n"][j] - P["n"][i]
    slope = (-1000*KAPPA*(P["m"][j] - P["m"][i])/dn
             if abs(dn) > 1e-12 else np.inf)
    print(f" {NAMES[i]:6s}|{NAMES[j]:6s} ({p[0]:.3f},{p[1]:.4f}) "
          f"({q[0]:.3f},{q[1]:.4f}) {slope + 0.0:.2f}")
print("Triple point: pH, U (V SHE), U (V RHE)")
for ids, v in zip(triples, points):
    label = " / ".join(NAMES[i] for i in ids)
    print(f" {label:25s}{v[0]:7.3f}{v[1]:8.4f}{v[1]+KAPPA*v[0]:8.4f}")
print(f"Phases F={len(cells)}, boundaries E={len(edges)}, "
      f"triples T={len(joints)}, crossings B={crossings}")
dense = round(PH_MAX/0.01)*round((U_MAX - U_MIN)/0.001)
print(f"Cuts at most {len(NAMES)*(len(NAMES)-1)}; "
      f"grid of 0.01 pH x 1 mV: {dense} points")
print(f"Without Cl: {len(neutral_edges)} boundaries, "
      f"{len(neutral_joints)} triple points")
print(f"Hidden {NAMES[h]}: must fall by {gap:.4f} eV/atom")
print(f"Four phases meet if a_std(O+Cl)=0.50 eV: "
      f"pH {four[0][0][0]:.3f}, U {four[0][0][1]:.4f} V SHE")
print(f"OH/O boundary: equal area {u_rhe_true:.3f}, "
      f"unequal cells {u_rhe_false:.3f} V RHE")
print(f"Clean/Cl shift for 10x chloride: {1000*(u_high-u_low):.2f} mV")
print(f"Charging inputs: {CAP:g} uF/cm2, {SPACING} nm, "
      f"{atom_area:.4f} nm2, {cap_atom:.4f} e/V per atom")
print(f"  pzc {PZC} V SHE, shift +/-{PZC_SLOPE} V per ML, same sign for O and Cl")
print("Shifts: clean/OH/Cl point (mV, pH); largest of all (mV, pH)")
for label, s in (("charging", charging), ("disorder", disorder),
                 (f"{ERROR} eV/adsorbate", energy_error),
                 (f"T={T_HOT} K", heating)):
    f, top = s[featured], s.max(axis=0)
    print(f" {label:17s}{1000*f[1]:7.1f}{f[0]:7.2f}"
          f"{1000*top[1]:8.1f}{top[0]:7.2f}")
print(f"10-90% width of a one-electron step: {1000*width:.1f} mV")
print(f"Rough Pt dissolution: {U_DISS_STD} V standard, "
      f"{u_diss:.2f} V SHE at activity {ION_ACTIVITY:g}")
print(f"Lowest U of the O+Cl region: "
      f"{cells[NAMES.index('O+Cl')][:, 1].min():.4f} V SHE")
print("ALL CHECKS PASSED")
```

Printed output:

```
T = 298.15 K, kT = 0.02569 eV, kappa = 0.05916 eV
Cl- activity 0.001; pH 0 to 14; U -0.8 to 1.3 V SHE
Phase: n, m, standard a, a (eV/atom), share of window (%)
 clean    0.0000  0.0000   0.0000   0.0000  13.93
 H 1/3   -0.3333 -0.3333  -0.1000  -0.1000   7.14
 H 1     -1.0000 -1.0000  -0.2000  -0.2000  25.52
 OH 1/3   0.3333  0.3333   0.2333   0.2333   3.71
 OH 2/3   0.6667  0.6667   0.6333   0.6333   0.00
 O 1/4    0.5000  0.5000   0.3750   0.3750   4.54
 O 1/2    1.0000  1.0000   0.8750   0.8750  32.77
 Cl 1/4   0.2500  0.0000   0.0250   0.0694   8.27
 Cl 1/3   0.3333  0.0000   0.0667   0.1258   3.55
 O+Cl     0.7500  0.5000   0.5300   0.5744   0.57
Boundary: (pH, U/V SHE) to (pH, U/V SHE), slope mV/pH
 clean |H 1/3  (0.381,0.2775) (14.000,-0.5282) -59.16
 clean |OH 1/3 (7.142,0.2775) (14.000,-0.1282) -59.16
 clean |Cl 1/4 (0.381,0.2775) (7.142,0.2775) 0.00
 H 1/3 |H 1    (0.000,0.1500) (14.000,-0.6782) -59.16
 H 1/3 |Cl 1/4 (0.000,0.2903) (0.381,0.2775) -33.81
 OH 1/3|O 1/4  (6.297,0.4775) (14.000,0.0218) -59.16
 OH 1/3|Cl 1/4 (6.297,0.4775) (7.142,0.2775) -236.64
 O 1/4 |O 1/2  (4.184,0.7525) (14.000,0.1718) -59.16
 O 1/4 |Cl 1/4 (4.607,0.6775) (6.297,0.4775) -118.32
 O 1/4 |Cl 1/3 (4.184,0.7525) (4.607,0.6775) -177.48
 O 1/2 |Cl 1/3 (2.663,0.8875) (4.184,0.7525) -88.74
 O 1/2 |O+Cl   (0.000,1.2025) (2.663,0.8875) -118.32
 Cl 1/4|Cl 1/3 (0.000,0.6775) (4.607,0.6775) 0.00
 Cl 1/3|O+Cl   (0.000,1.0765) (2.663,0.8875) -70.99
Triple point: pH, U (V SHE), U (V RHE)
 clean / H 1/3 / Cl 1/4     0.381  0.2775  0.3000
 O 1/2 / Cl 1/3 / O+Cl      2.663  0.8875  1.0450
 O 1/4 / O 1/2 / Cl 1/3     4.184  0.7525  1.0000
 O 1/4 / Cl 1/4 / Cl 1/3    4.607  0.6775  0.9500
 OH 1/3 / O 1/4 / Cl 1/4    6.297  0.4775  0.8500
 clean / OH 1/3 / Cl 1/4    7.142  0.2775  0.7000
Phases F=9, boundaries E=14, triples T=6, crossings B=10
Cuts at most 90; grid of 0.01 pH x 1 mV: 2940000 points
Without Cl: 5 boundaries, 0 triple points
Hidden OH 2/3: must fall by 0.0917 eV/atom
Four phases meet if a_std(O+Cl)=0.50 eV: pH 4.607, U 0.6775 V SHE
OH/O boundary: equal area 0.850, unequal cells 0.800 V RHE
Clean/Cl shift for 10x chloride: -59.16 mV
Charging inputs: 20 uF/cm2, 0.277 nm, 0.0664 nm2, 0.0829 e/V per atom
  pzc 0.3 V SHE, shift +/-1.0 V per ML, same sign for O and Cl
Shifts: clean/OH/Cl point (mV, pH); largest of all (mV, pH)
 charging            13.3   0.23    76.9   0.65
 disorder            57.8   0.15   115.6   1.81
 0.1 eV/adsorbate   100.0   3.38  1100.0  12.68
 T=353.15 K          32.7   1.58    32.7   1.58
10-90% width of a one-electron step: 112.9 mV
Rough Pt dissolution: 1.2 V standard, 1.02 V SHE at activity 1e-06
Lowest U of the O+Cl region: 0.8875 V SHE
ALL CHECKS PASSED
```
